# Two-Step Hole Freeze-Out in Silicon Doped with Indium and Boron

## Problem

Silicon contains \(N_{\rm In}=10^{17}\ \mathrm{cm^{-3}}\) indium and \(N_{\rm B}=10^{14}\ \mathrm{cm^{-3}}\) boron acceptors and no donors. The acceptor levels lie \(E_{\rm In}=0.155\) eV and \(E_{\rm B}=0.045\) eV above the valence-band edge. The density-of-states mass of the holes is \(m=0.8\,m_e\), and a neutral acceptor has degeneracy \(g=4\). These are rough typical values. The crystal is in thermal equilibrium in the dark.

1. Derive the equation for the hole density \(p(T)\) and show that it has one solution.
2. At what temperatures is each species half ionized?
3. At what temperature does \(p\) equal \(N_{\rm B}\), and how complete is the ionization of boron there?
4. Is there a true plateau? Find its flattest point and the range in which \(p\) stays within 10% of \(N_{\rm B}\).

## Hints

1. An ionized acceptor has one state; a neutral one holds a bound hole in any of \(g\) states. Eliminate the Fermi level in favour of \(p\).
2. What does half ionization say about \(p\)?
3. Put \(p=N_{\rm B}\) into the neutrality condition and ask which charges must balance.
4. Differentiate neutrality with respect to \(\beta=1/kT\). The slope of \(\ln p\) measures flatness.

## Solution

### 1. The hole density

Let \(y=(E_F-E_v)/kT\), with \(E_F\) the Fermi level and \(E_v\) the valence edge. For nondegenerate holes in a parabolic band, a state at depth \(\varepsilon\) below the edge holds a hole with probability \(e^{-\varepsilon/kT-y}\). Hence

\[
p=e^{-y}\int_0^\infty \frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\!\sqrt{\varepsilon}\,e^{-\varepsilon/kT}d\varepsilon .
\]

The integral of \(\sqrt\varepsilon\,e^{-\varepsilon/kT}\) is \(\tfrac{\sqrt\pi}{2}(kT)^{3/2}\), so

\[
p=N_v e^{-y},\qquad N_v=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.
\]

At 300 K, \(N_v=1.796\times10^{19}\ \mathrm{cm^{-3}}\).

Relative to the ionized state, the neutral states of acceptor \(i\) have total weight \(g\,e^{E_i/kT-y}\): binding a hole gains \(E_i\), and taking it from the reservoir costs the factor \(e^{-y}=p/N_v\). The ionized fraction is therefore

\[
f_i=\frac{1}{1+g\,e^{E_i/kT}p/N_v}=\frac{K_i}{K_i+p},\qquad K_i=\frac{N_v}{g}e^{-E_i/kT}.
\]

Neutrality equates free holes to ionized acceptors:

\[
p=\frac{N_{\rm B}K_{\rm B}}{K_{\rm B}+p}+\frac{N_{\rm In}K_{\rm In}}{K_{\rm In}+p}.
\]

The left side rises from zero without limit, while the right side falls from \(N_{\rm B}+N_{\rm In}\) towards zero. They meet once. Thermal electrons are neglected; even at 600 K a rough estimate gives \(1\) to \(2\times10^{14}\ \mathrm{cm^{-3}}\), or 0.1 to 0.2% of \(p\).

Solving numerically gives the following values. The last column is the local activation energy \(E_{\rm loc}=-d\ln p/d\beta\), used in part 4.

| \(T\) (K) | \(p\) (cm⁻³) | \(f_{\rm B}\) | \(f_{\rm In}\) | \(E_{\rm loc}\) (meV) |
|---|---|---|---|---|
| 600 | 8.79e16 | 0.984 | 0.878 | 25.2 |
| 300 | 2.84e16 | 0.965 | 0.283 | 80.8 |
| 200 | 5.41e15 | 0.971 | 0.053 | 87.1 |
| 120 | 2.43e14 | 0.984 | 1.4e-3 | 63.5 |
| 100 | 1.10e14 | 0.977 | 1.2e-4 | 17.5 |
| 90 | 9.74e13 | 0.958 | 1.6e-5 | 4.8 |
| 80 | 9.10e13 | 0.909 | 1.2e-6 | 4.8 |
| 60 | 5.49e13 | 0.549 | 7.0e-10 | 16.4 |
| 30 | 6.24e11 | 0.006 | 2.1e-21 | 24.4 |

Indium is only 28% ionized at room temperature, so the first step is already under way there.

### 2. The two steps

Setting \(f_i=1/2\) gives \(p=K_i\). At the indium step boron adds little to \(p\), so \(p\simeq N_{\rm In}/2\). At the boron step indium is frozen out and \(p\simeq N_{\rm B}/2\). In both cases \(K_i\simeq N_i/2\), or

\[
kT_i\simeq\frac{E_i}{\ln[2N_v(T_i)/(gN_i)]}.
\]

For indium, \(N_v=2.49\times10^{19}\ \mathrm{cm^{-3}}\) at the solution, the logarithm is \(\ln 124.5=4.824\), and \(kT=155/4.824=32.1\) meV. This is 373 K. For boron, \(N_v=1.54\times10^{18}\ \mathrm{cm^{-3}}\), the logarithm is 8.95, and \(kT=45/8.95=5.03\) meV, or 58 K. The full neutrality equation gives the same rounded temperatures.

The indium value is sensitive to the assumed mass. The value \(0.8\,m_e\) suits silicon near 90 K; near room temperature the hole mass is larger. With \(1.1\,m_e\) the full equation puts indium half ionization at 347 K and the ionized fraction at 300 K at 34% instead of 28%.

### 3. Where \(p=N_{\rm B}\)

With \(p=N_{\rm B}\), neutrality reads \(N_{\rm B}=N_{\rm B}f_{\rm B}+N_{\rm In}f_{\rm In}\), that is

\[
N_{\rm B}(1-f_{\rm B})=N_{\rm In}f_{\rm In}
\quad\Longrightarrow\quad
\frac{N_{\rm B}^2}{K_{\rm B}+N_{\rm B}}=\frac{N_{\rm In}K_{\rm In}}{K_{\rm In}+N_{\rm B}} .
\]

The holes missing from neutral boron are supplied by the few indium atoms still ionized. If \(K_{\rm In}\ll N_{\rm B}\ll K_{\rm B}\), the denominators become \(K_{\rm B}\) and \(N_{\rm B}\), and

\[
K_{\rm B}K_{\rm In}=\frac{N_{\rm B}^3}{N_{\rm In}} .
\]

Inserting \(K_i\) and taking the logarithm gives

\[
kT^*=\frac{E_{\rm B}+E_{\rm In}}{L},\qquad
L=\ln\frac{N_v^2N_{\rm In}}{g^2N_{\rm B}^3}.
\]

Since \(N_v\) depends on \(T\), this is iterated. Starting at 100 K, \(N_v=3.46\times10^{18}\ \mathrm{cm^{-3}}\), so \(L=\ln(7.47\times10^{10})=25.04\) and the next value is \(200\ \mathrm{meV}/(0.08617\ \mathrm{meV/K}\times25.04)=92.7\) K. Further passes give 93.55, 93.45 and 93.46 K. Convergence is fast because \(N_v^2\propto T^3\) makes \(dL/dT=3/T\), so each pass multiplies a small error by \(-3/L=-0.12\).

The full equation gives \(T^*=93.35\) K. The difference comes from dropping \(N_{\rm B}\) beside \(K_{\rm B}\). Keeping it divides the required product \(K_{\rm B}K_{\rm In}\) by \(1+N_{\rm B}/K_{\rm B}=1.035\). Since

\[
\frac{d\ln(K_{\rm B}K_{\rm In})}{d\ln T}=\frac{E_{\rm B}+E_{\rm In}}{kT}+3=\frac{200}{8.04}+3=27.9,
\]

the temperature falls by \(93.4\times0.034/27.9=0.11\) K.

At \(T^*\), \(K_{\rm B}=2.90\times10^{15}\) and \(K_{\rm In}=3.34\times10^{9}\ \mathrm{cm^{-3}}\), so the assumed ordering holds. Neutral boron and ionized indium both number \(3.34\times10^{12}\ \mathrm{cm^{-3}}\): boron is 96.7% ionized.

The neutral fraction \(\delta\) has its own formula. To leading order \(\delta=N_{\rm B}/K_{\rm B}\) and also \(\delta=N_{\rm In}K_{\rm In}/N_{\rm B}^2\). Multiplying the two,

\[
\delta=\sqrt{\frac{N_{\rm In}}{N_{\rm B}}}\;\exp\!\left(-\frac{E_{\rm In}-E_{\rm B}}{2kT^*}\right)=0.034 .
\]

A good plateau needs \(\delta\ll1\). Levels too close together, or too large a ratio \(N_{\rm In}/N_{\rm B}\) at a given \(T^*\), merge the two steps.

### 4. How flat is it?

From \(f_i/(1-f_i)=K_i/p\),

\[
\frac{df_i}{d\beta}=f_i(1-f_i)\left(\frac{d\ln K_i}{d\beta}-\frac{d\ln p}{d\beta}\right).
\]

Because \(K_i\propto\beta^{-3/2}e^{-\beta E_i}\), we have \(d\ln K_i/d\beta=-\epsilon_i\) with \(\epsilon_i=E_i+\tfrac32kT\). Writing \(w_i=N_if_i(1-f_i)\) and differentiating \(p=\sum N_if_i\),

\[
-pE_{\rm loc}=\sum_i w_i(-\epsilon_i+E_{\rm loc})
\quad\Longrightarrow\quad
E_{\rm loc}=\frac{\sum_iw_i\epsilon_i}{p+\sum_iw_i}>0 .
\]

So \(p\) falls steadily on cooling. The plateau is a shoulder, not a flat stretch, and \(p=N_{\rm B}\) at one temperature.

Deep in either freeze-out range one species dominates and \(f_i\ll1\), so \(w_i\simeq p\) and \(E_{\rm loc}\simeq\epsilon_i/2\). This gives 90 meV for indium at 200 K and 24.4 meV for boron at 30 K; the table has 87.1 and 24.4 meV.

The table also shows \(f_{\rm B}\) rising on cooling between 200 and 120 K. Since \(d\ln(K_{\rm B}/p)/d\beta=E_{\rm loc}-\epsilon_{\rm B}\), this happens wherever \(E_{\rm loc}>\epsilon_{\rm B}\). At 200 K the two are 87 and 71 meV. Indium then removes free holes faster than cooling strengthens their capture by boron.

Near the shoulder let \(a=N_{\rm B}/K_{\rm B}\) and \(b=N_{\rm In}K_{\rm In}/N_{\rm B}^2\), both small. To first order \(w_{\rm B}=aN_{\rm B}\), \(w_{\rm In}=bN_{\rm B}\), and

\[
E_{\rm loc}\simeq a\epsilon_{\rm B}+b\epsilon_{\rm In}.
\]

On cooling \(a\) grows, \(da/d\beta=a\epsilon_{\rm B}\), while \(b\) shrinks, \(db/d\beta=-b\epsilon_{\rm In}\). The change of \(\epsilon_i\) itself, \(-\tfrac32(kT)^2\), is under 3% of \(\epsilon_{\rm B}^2\) here and is dropped. The minimum then requires \(a\epsilon_{\rm B}^2=b\epsilon_{\rm In}^2\). Since \(b/a=K_{\rm B}K_{\rm In}N_{\rm In}/N_{\rm B}^3\),

\[
K_{\rm B}K_{\rm In}=\left(\frac{\epsilon_{\rm B}}{\epsilon_{\rm In}}\right)^2\frac{N_{\rm B}^3}{N_{\rm In}} .
\]

The product is smaller than at \(T^*\), so the flattest point is colder. The formula gives 86.7 K and direct minimization of the full \(E_{\rm loc}\) gives 85.6 K. Flatness here means the slope of \(\ln p\) against \(1/T\); with \(\ln p\) plotted against \(T\), the shoulder is flattest at 86.8 K. For a dilute case, \(N_{\rm B}=10^{10}\) and \(N_{\rm In}=10^{13}\ \mathrm{cm^{-3}}\), where \(a\) and \(b\) are much smaller, the formula and the direct minimization of \(E_{\rm loc}\) differ by only 0.02 K.

At the flattest point \(p=9.5\times10^{13}\ \mathrm{cm^{-3}}\), 5% below \(N_{\rm B}\), and \(E_{\rm loc}=3.9\) meV. This is for a constant mass; letting the hole mass rise with temperature as it does in silicon gives about 4.2 meV. The hole density stays within 10% of \(N_{\rm B}\) from 79 to 100 K.

### The model beside real material

Indium-doped silicon serves as an infrared detector material. Residual boron can be well below \(10^{14}\ \mathrm{cm^{-3}}\), which lowers the hole density at the shoulder and also moves it to lower temperature: for \(N_{\rm B}=10^{13}\ \mathrm{cm^{-3}}\), \(T^*\) is about 75 K. Donors may also be added to compensate the boron. This breaks the assumption of no donors and can remove the shoulder, as variation 1 shows.

Some other corrections were estimated one at a time, with the remaining parameters fixed:

- Excited acceptor states, with rough level positions, raise \(T^*\) by 0.2 to 0.3 K if the twofold split-off level of indium lies about 40 meV above its ground state. The result is sensitive to that level. If it lies only about 4 meV up, as has been reported for indium, the effective \(g\) of indium approaches 6, \(T^*\) rises by about 1.2 K, indium half ionization moves to about 396 K and its ionized fraction at 300 K falls to 24%.
- Coulomb lowering of the levels, estimated by linear screening, raises \(p\) by 11% at 300 K but by 0.4% at \(T^*\).
- An indium–carbon acceptor at roughly 0.11 eV, with an assumed density of \(10^{14}\ \mathrm{cm^{-3}}\), adds 0.8% to \(p\) at \(T^*\). The effect grows almost in proportion to that density: at \(10^{15}\ \mathrm{cm^{-3}}\) it adds 8% and moves the point \(p=N_{\rm B}\) down to 88 K.

An illuminated detector is not in equilibrium and lies outside this calculation. The numerical output lists the remaining values.

## Variation 1: residual donors

Ionized donors of density \(N_D\) add positive charge, so neutrality becomes \(p+N_D=\sum N_if_i\). With boron ionized and indium neutral, \(p\simeq N_{\rm B}-N_D\).

For \(N_D=10^{13}\ \mathrm{cm^{-3}}\) this predicts \(9.0\times10^{13}\ \mathrm{cm^{-3}}\); the full equation gives \(9.07\times10^{13}\) at 93.35 K. The cold end changes more. Once \(p\ll N_D\), \(f_{\rm B}\) is pinned at \(N_D/N_{\rm B}\), and \(p=K_{\rm B}f_{\rm B}^{-1}(1-f_{\rm B})\) becomes

\[
p=K_{\rm B}\frac{N_{\rm B}-N_D}{N_D},
\]

with the full slope \(\epsilon_{\rm B}\) instead of half. At 30 K, \(p\) drops from \(6.2\times10^{11}\) to \(3.5\times10^{10}\ \mathrm{cm^{-3}}\).

For \(N_D=2\times10^{14}\ \mathrm{cm^{-3}}\) boron cannot balance the donors, and at least \(10^{14}\ \mathrm{cm^{-3}}\) indium atoms stay ionized. With boron fully ionized and \(K_{\rm In}\ll p\),

\[
p\,(p+N_D-N_{\rm B})=N_{\rm In}K_{\rm In}=3.34\times10^{26}\ \mathrm{cm^{-6}}
\]

at 93.35 K, so \(p=3.2\times10^{12}\ \mathrm{cm^{-3}}\). Between 60 and 100 K, \(E_{\rm loc}\) does not fall below about 152 meV: the shoulder is gone.

## Variation 2: uncertain level and mass

How far does \(T^*\) move if \(E_{\rm In}\) or \(m\) changes? At fixed densities \(\ln(K_{\rm B}K_{\rm In})\) must stay constant. It contains \(3\ln m\), \(-E_{\rm In}/kT\) and the temperature dependence found in part 3, so

\[
\frac{\delta T^*}{T^*}=\frac{\delta E_{\rm In}/kT^*-3\,\delta\ln m}{27.9}.
\]

Raising \(E_{\rm In}\) by 5 meV gives \(93.4\times0.62/27.9=2.1\) K, and the full equation also gives 2.1 K. Lowering \(m\) to \(0.6\,m_e\) raises \(T^*\) by \(93.4\times0.863/27.9=2.9\) K, to about 96 K, and the full equation gives 96.3 K; raising it to \(1.1\,m_e\) yields 90.3 K in full. The real valence band is not parabolic, so its effective mass varies with temperature. The shoulder centre is therefore best quoted as 90 to 96 K for this range of masses, while its density remains set by the boron, less any donors.

## Calculated quantities

```
Inputs: N_B = 1.0e+14, N_In = 1.0e+17 cm^-3, g = 4
Inputs: E_B = 0.045, E_In = 0.155 eV, hole mass = 0.8 m_e
N_v at 300 K = 1.796e+19 cm^-3
T (K) | p (cm^-3) | ionized B | ionized In | E_loc (meV)
 600 | 8.791e+16 | 0.9837 | 8.781e-01 | 25.24
 400 | 5.740e+16 | 0.9703 | 5.730e-01 | 61.78
 300 | 2.836e+16 | 0.9652 | 2.827e-01 | 80.78
 200 | 5.410e+15 | 0.9707 | 5.313e-02 | 87.14
 150 | 1.037e+15 | 0.9792 | 9.394e-03 | 82.45
 120 | 2.428e+14 | 0.9837 | 1.444e-03 | 63.53
 100 | 1.098e+14 | 0.9770 | 1.213e-04 | 17.45
  90 | 9.740e+13 | 0.9581 | 1.584e-05 | 4.77
  80 | 9.097e+13 | 0.9086 | 1.168e-06 | 4.82
  60 | 5.486e+13 | 0.5486 | 6.999e-10 | 16.41
  40 | 6.608e+12 | 0.0661 | 9.780e-16 | 24.23
  30 | 6.236e+11 | 0.0062 | 2.082e-21 | 24.36
Half ionization of In: full 373.01 K, K=N/2 372.89 K
Half ionization of B: full 58.35 K, K=N/2 58.35 K
Iteration for T*: 100.000, 92.703, 93.553, 93.450, 93.462, 93.460 K
Error factor per pass: observed -0.1207, formula -0.1208
T* where p = N_B: full 93.35 K, formula 93.46 K
At T*: kT = 8.044 meV, N_v = 3.117e+18 cm^-3
At T*: K_B = 2.898e+15, K_In = 3.336e+09 cm^-3
At T*: neutral B = 3.336e+12, ionized In = 3.336e+12 cm^-3
Neutral B fraction at T*: full 0.0334, formula 0.0339
Flattest point: full 85.58 K, formula 86.68 K
At flattest point: p = 9.471e+13 cm^-3, E_loc = 3.94 meV
Flattest-point formula error, dilute case: -0.0185 K
Window p = 0.9 to 1.1 N_B: 78.83 to 100.07 K
Canonical sum minus neutrality, relative, at 60 K, T*, 120 K: -1.8e-04, -3.0e-05, -9.5e-05
Same at 60 K with half the volume: -3.5e-04
Donors 1e13 cm^-3: p at T* = 9.065e+13, p at 30 K = 3.508e+10 cm^-3
Donors 1e13 cm^-3: E_loc at 30 K = 48.69 meV
Donors 2e14 cm^-3: p at T* = 3.225e+12 cm^-3, least E_loc 60-100 K = 151.6 meV
Hole mass 0.6 m_e: T* = 96.30 K, p at 300 K = 2.361e+16 cm^-3
Hole mass 1.1 m_e: T* = 90.27 K, p at 300 K = 3.444e+16 cm^-3
E_In = 0.160 eV: T* = 95.44 K
Rough excited acceptor states: T* = 93.52 K
Coulomb lowering at T*: 0.56 meV, p changes by 0.43 %
Coulomb lowering at 300 K: 6.64 meV, p changes by 11.15 %
Nondegenerate error in p at 300 K: 0.023 %
Thermal electrons at 600 K (gap 1.03 eV, mass 1.1 m_e): 1.06e+14 cm^-3
In-C acceptor (1e14 cm^-3, 0.11 eV): p at T* changes by 0.83 %
In state radius (mass 0.3 m_e) = 0.91 nm, N_In^(1/3)*radius = 0.042
```
